**Counting the domain states of polar hafnia**

The program asserts that a $Pca2_1$ distortion of fluorite hafnia has 48 domain states, in 12 orientations with 4 translational variants each. It finds the 192 parent operations per conventional cell by search, builds the distorted structure from coordinate triplets, and counts its distinct images. Ten random distortions of the same symmetry also give 48 states each. The amplitudes $P$, $T$ and $A$ denote the polar, tetragonal and antipolar oxygen patterns; $N$, $M$ and $L$ are further oxygen patterns allowed by the same symmetry. The program asserts that $P$, $T$ and $A$ together give all 48 states, and that the group averages of $PTN$ and $TAM$ are nonzero while that of $TAL$ vanishes. It also asserts that one tetragonal domain leads to 8 polar states. For the model film, the output gives a polarization of 54.2 µC/cm² with nominal ionic charges, its largest projections on three film normals taken in the cubic frame, and estimates of the neglected strain, stress and depolarizing effects. The model displacements serve for counting and are not a realistic structure of polar hafnia: they bring an oxygen to 0.136 nm from a hafnium, and their products $PTN$ and $TAM$ have the opposite sign to those of the real phase. Reversing the $z$ displacement of O1 removes this conflict and leaves the state counts and the size of the polarization unchanged.

## Check in Python

```python
"""
Result under test: a Pca2_1 distortion of fluorite HfO2 (parent Fm-3m) has
48 domain states = 12 orientations x 4 translational variants.

Symbols
  site positions  : integers, in quarters of the conventional cubic cell
  operation       : (R, t), r -> R r + t, modulo the conventional cell
  field           : displacement of each of the 12 atoms, in cell fractions
  P, T, N, A, M, L: amplitudes of oxygen displacement patterns
      P u_z uniform            T u_x alternating in y and z
      N u_y alternating in x   A u_z alternating in y
      M u_y alternating in x,y L u_x alternating in z
The states are counted by building and comparing distorted structures.
"""
import itertools
from collections import Counter
import numpy as np
from scipy import constants as const

# Fluorite: four Hf and eight O in the conventional cell
centrings = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
hf_sites = list(centrings)
o_sites = list(itertools.product((1, 3), repeat=3))
sites = np.array(hf_sites + o_sites)
site_index = {tuple(int(v) for v in s): i for i, s in enumerate(sites)}
is_hf = np.arange(12) < 4
is_o = ~is_hf

# Parent group: search all signed permutations and quarter-cell shifts
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        rotations.append(R)
parent = []
for R in rotations:
    for t in itertools.product(range(4), repeat=3):
        moved = (sites @ R.T + np.array(t)) % 4
        image = [site_index.get(tuple(int(v) for v in m), -1) for m in moved]
        if min(image) >= 0 and all(image[i] < 4 for i in range(4)):
            parent.append((R, t, np.array(image)))


def act(op, field):
    R, _, image = op
    result = np.empty_like(field)
    result[image] = field @ R.T
    return result


def key(field):
    return tuple(int(v) for v in np.rint(field * 1e8).ravel())


def centred(field):
    return field - field.mean(axis=0)


def orbit(field, group):
    states = {}
    for op in group:
        image = act(op, field)
        states.setdefault(key(image), image)
    return states


def stabiliser(field, group):
    return [op for op in group if key(act(op, field)) == key(field)]


def op_label(R, t):
    return (tuple(int(v) for v in np.asarray(R).ravel()),
            tuple(int(v) % 4 for v in t))


# Standard Pca2_1 coordinate triplets: diagonal part, shift in quarters
triplets = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, 2)),
            ((1, -1, 1), (2, 0, 0)), ((-1, 1, 1), (2, 0, 2))]
origin_shift = np.array([0, 1, 0])


def polar_structure(u_hf, u_o1, u_o2):
    field = np.full((12, 3), np.nan)
    for start, u in (((0, 0, 0), u_hf), ((1, 3, 1), u_o1), ((1, 1, 1), u_o2)):
        for diag, shift in triplets:
            W = np.array(diag)
            pos = W * (np.array(start) + origin_shift) + np.array(shift)
            pos = (pos - origin_shift) % 4
            field[site_index[tuple(int(v) for v in pos)]] = W * np.array(u)
    assert not np.isnan(field).any()
    return centred(field)


# Round model displacements, in fractions of the cell edges. They serve for
# counting only: with these signs an O lies 0.136 nm from a Hf, which is
# unphysical; the real phase has the opposite signs of PTN and TAM
u_hf = (0.03, 0.02, 0.00)
u_o1 = (0.11, 0.07, 0.11)
u_o2 = (-0.02, 0.04, 0.00)
S = polar_structure(u_hf, u_o1, u_o2)

# Explicit count against the index
states = orbit(S, parent)
H = stabiliser(S, parent)
expected_H = set()
for diag, shift in triplets:
    W = np.array(diag)
    expected_H.add(op_label(np.diag(W),
                            np.array(shift) + W * origin_shift - origin_shift))
assert {op_label(R, t) for R, t, _ in H} == expected_H
point_parent = len({op_label(R, (0, 0, 0)) for R, t, _ in parent})
point_child = len({op_label(R, (0, 0, 0)) for R, t, _ in H})
translations = [op for op in parent if np.array_equal(op[0], np.eye(3))]
point_index = point_parent // point_child
cell_index = len(translations)
assert len(states) == point_index * cell_index == 48

rng = np.random.default_rng(7)
random_counts = []
for _ in range(10):
    trial = polar_structure(*rng.uniform(-0.1, 0.1, size=(3, 3)))
    random_counts.append(len(orbit(trial, parent)))
assert set(random_counts) == {48}

# Orientations: classes of states joined by the centring translations
classes = {frozenset(orbit(f, translations)) for f in states.values()}
class_sizes = {len(c) for c in classes}
assert len(classes) == 12 and class_sizes == {4}

# Distinct stabilisers among the 48 states
groups = {frozenset(op_label(R, t) for R, t, _ in stabiliser(f, parent))
          for f in states.values()}
assert len(groups) == 6

# Polarization and cell edges of each state
edges = np.array([0.52, 0.50, 0.51])             # nm
volume = float(np.prod(edges))                   # nm^3
charge = np.where(is_hf, 4.0, -2.0)              # nominal ionic charges
to_uC = const.e * 1e18 * 100.0                   # e/nm^2 to uC/cm^2
macro = {}
for op in parent:
    image = act(op, S)
    lengths = np.abs(op[0]) @ edges
    pol = (charge @ image) * lengths / volume * to_uC
    label = (tuple(int(v) for v in np.rint(pol * 1e5)),
             tuple(int(v) for v in np.rint(lengths * 1e5)))
    previous = macro.setdefault(key(image), (label, pol))
    assert previous[0] == label
labels = Counter(value[0] for value in macro.values())
n_pol = len({lab[0] for lab in labels})
n_strain = len({lab[1] for lab in labels})
assert len(labels) == 12 and set(labels.values()) == {4}
assert n_pol == 6 and n_strain == 6

# Oxygen displacement patterns
alt = np.where(sites == 1, 1.0, -1.0)
shape = {"P": (2, np.ones(12)), "T": (0, alt[:, 1] * alt[:, 2]),
         "N": (1, alt[:, 0]), "A": (2, alt[:, 1]),
         "M": (1, alt[:, 0] * alt[:, 1]), "L": (0, alt[:, 2])}
patterns = {}
for name, (axis, values) in shape.items():
    pattern = np.zeros((12, 3))
    pattern[is_o, axis] = values[is_o]
    patterns[name] = pattern


def amplitude(field, name):
    relative = field[is_o] - field[is_hf].mean(axis=0)
    return float(np.sum(relative * patterns[name][is_o]) / 8)


amps = {name: amplitude(S, name) for name in patterns}
assert min(abs(v) for v in amps.values()) > 1e-3


def partial(names):
    return centred(sum(amps[n] * patterns[n] for n in names))


mode_counts = {n: len(orbit(partial(n), parent))
               for n in ("P", "T", "PT", "PTN", "TA", "PTA")}
assert mode_counts == {"P": 6, "T": 6, "PT": 24, "PTN": 24,
                       "TA": 24, "PTA": 48}

# Signs under the centring translations
sign_patterns = set()
for op in translations:
    image = act(op, S)
    sign_patterns.add(tuple(int(np.sign(amplitude(image, n) / amps[n]))
                            for n in "TAM"))
assert sign_patterns == {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}

# States with long axis x and polar axis z: three free signs
same_axes = [f for f in states.values()
             if abs(amplitude(f, "P")) > 1e-6 and abs(amplitude(f, "T")) > 1e-6]
sign_rows = sorted({tuple(int(np.sign(amplitude(f, n))) for n in "PTANM")
                    for f in same_axes}, reverse=True)
assert len(same_axes) == 8 and len({row[:3] for row in sign_rows}) == 8


def group_average(names):
    return float(np.mean([np.prod([amplitude(act(op, S), n) for n in names])
                          for op in parent]))


average = {n: group_average(n) for n in ("PTN", "TAM", "TAL")}
for n in ("PTN", "TAM"):
    product = np.prod([amps[c] for c in n])
    assert abs(average[n] - product * len(same_axes) / len(states)) < 1e-14
    assert abs(average[n]) > 1e-7
assert abs(average["TAL"]) < 1e-14
reversed_N = S - 2 * amps["N"] * patterns["N"]
assert key(reversed_N) not in states
assert len(orbit(reversed_N, parent)) == 48

# Route through one tetragonal domain
K = stabiliser(partial("T"), parent)
from_tetragonal = len(orbit(S, K))
assert from_tetragonal == 8
assert mode_counts["T"] * from_tetragonal == len(states)

# Film example (normals in the cubic frame) and neglected effects; the reversal
# energy assumes that the oxygen atoms reverse through their fluorite sites
P_size = float(np.linalg.norm(macro[key(S)][1]))
film = []
for normal in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
    unit = np.array(normal) / np.linalg.norm(normal)
    projections = np.array([value[1] @ unit for value in macro.values()])
    best = float(projections.max())
    film.append((normal, best, int(np.sum(projections > best - 1e-6))))
thickness = 10.0                                # nm
stress, field_MV, temperature = 1.0, 3.0, 300.0  # GPa, MV/cm, K
permittivity, dynamical_charge = 30.0, 2.5       # rough values
P_SI = P_size * 0.01
volume_SI = volume * 1e-27
strain_gap = (edges[0] - edges[1]) / volume ** (1 / 3)
stress_meV = stress * 1e9 * strain_gap * volume_SI / const.e * 1e3
field_meV = 2 * P_SI * field_MV * 1e8 * volume_SI / const.e * 1e3
thermal_meV = const.k * temperature / const.e * 1e3
grain_cells = thickness ** 3 / volume
twin_angle = 2 * np.degrees(np.arctan(edges[0] / edges[1])) - 90
depolarizing = P_SI / (const.epsilon_0 * permittivity) * 1e-8
largest_shift = float(np.max(np.linalg.norm(
    np.array([u_hf, u_o1, u_o2]) * edges, axis=1)))
half_spacing = float(edges.min() / 4)
assert largest_shift < half_spacing

print("parent operations per conventional cell:", len(parent))
print("Pca2_1 operations per cell:", len(H))
print("point-group orders, parent and child:", point_parent, point_child)
print("point index, translation index:", point_index, cell_index)
print("domain states counted:", len(states))
print("orientations, variants of each:", len(classes), class_sizes.pop())
print("random distortions tested, states of each:",
      len(random_counts), random_counts[0])
print("classes by polarization, strain, both:", n_pol, n_strain, len(labels))
print("distinct stabilisers of the states:", len(groups))
print("cell edges a, b, c (nm):", *[f"{v:.2f}" for v in edges])
print("Hf displacement (cell fractions):", *u_hf)
print("O1 displacement (cell fractions):", *u_o1)
print("O2 displacement (cell fractions):", *u_o2)
for name, value in amps.items():
    print(f"amplitude {name} (cell fraction): {value:.4f}")
for name, count in mode_counts.items():
    print(f"states from modes {name}: {count}")
print("translation signs of T, A, M:", sorted(sign_patterns, reverse=True))
print("signs P T A N M, long axis x and polar axis z:")
for row in sign_rows:
    print("  ", " ".join("+" if v > 0 else "-" for v in row))
for name, value in average.items():
    print(f"group average {name} (1e-6): {value * 1e6 + 0.0:.3f}")
print("polar states from one tetragonal domain:", from_tetragonal)
print(f"cell volume (nm^3): {volume:.4f}")
print(f"polarization, nominal charges (uC/cm2): {P_size:.1f}")
for normal, best, count in film:
    print(f"normal {normal}: largest P (uC/cm2) {best:.1f}, states {count}")
print(f"P with rough O charge {dynamical_charge} (uC/cm2): "
      f"{P_size * dynamical_charge / 2:.1f}")
print(f"largest atom shift, half O spacing (nm): "
      f"{largest_shift:.3f}, {half_spacing:.3f}")
print(f"a-b twin rotation (degrees): {twin_angle:.2f}")
print(f"a-b strain difference (percent): {strain_gap * 100:.2f}")
print(f"stress splitting at {stress} GPa (meV/cell): {stress_meV:.1f}")
print(f"reversal energy at {field_MV} MV/cm (meV/cell): {field_meV:.0f}")
print(f"thermal energy at {temperature:.0f} K (meV): {thermal_meV:.1f}")
print(f"cells in a {thickness:.0f} nm cube: {grain_cells:.0f}")
print(f"stress splitting of that cube (eV): "
      f"{stress_meV * grain_cells / 1e3:.0f}")
print(f"bare depolarizing field, permittivity {permittivity:.0f} (MV/cm): "
      f"{depolarizing:.1f}")
print("no test failed")
```

Printed output:

```
parent operations per conventional cell: 192
Pca2_1 operations per cell: 4
point-group orders, parent and child: 48 4
point index, translation index: 12 4
domain states counted: 48
orientations, variants of each: 12 4
random distortions tested, states of each: 10 48
classes by polarization, strain, both: 6 6 12
distinct stabilisers of the states: 6
cell edges a, b, c (nm): 0.52 0.50 0.51
Hf displacement (cell fractions): 0.03 0.02 0.0
O1 displacement (cell fractions): 0.11 0.07 0.11
O2 displacement (cell fractions): -0.02 0.04 0.0
amplitude P (cell fraction): 0.0550
amplitude T (cell fraction): -0.0650
amplitude N (cell fraction): 0.0550
amplitude A (cell fraction): -0.0550
amplitude M (cell fraction): -0.0150
amplitude L (cell fraction): 0.0450
states from modes P: 6
states from modes T: 6
states from modes PT: 24
states from modes PTN: 24
states from modes TA: 24
states from modes PTA: 48
translation signs of T, A, M: [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
signs P T A N M, long axis x and polar axis z:
   + + + - -
   + + - - +
   + - + + +
   + - - + -
   - + + + -
   - + - + +
   - - + - +
   - - - - -
group average PTN (1e-6): -32.771
group average TAM (1e-6): -8.938
group average TAL (1e-6): 0.000
polar states from one tetragonal domain: 8
cell volume (nm^3): 0.1326
polarization, nominal charges (uC/cm2): 54.2
normal (0, 0, 1): largest P (uC/cm2) 54.2, states 8
normal (1, 1, 0): largest P (uC/cm2) 38.3, states 16
normal (1, 1, 1): largest P (uC/cm2) 31.3, states 24
P with rough O charge 2.5 (uC/cm2): 67.8
largest atom shift, half O spacing (nm): 0.087, 0.125
a-b twin rotation (degrees): 2.25
a-b strain difference (percent): 3.92
stress splitting at 1.0 GPa (meV/cell): 32.5
reversal energy at 3.0 MV/cm (meV/cell): 269
thermal energy at 300 K (meV): 25.9
cells in a 10 nm cube: 7541
stress splitting of that cube (eV): 245
bare depolarizing field, permittivity 30 (MV/cm): 20.4
no test failed
```
